# Quantum capacitance of a two-valley silicon inversion layer: a program that tests the result

```python
# Result under test: one silicon (001) subband with spin 2, valleys 2 and
# in-plane mass m = 0.19 has, at T = 0 and for independent electrons,
#   C_q = e^2 dn/dmu = g m / (2 pi)  (Hartree atomic units, g = 4),
# close to 25 microfarad/cm^2.
# Symbols: n sheet density, mu Fermi level, D = dn/dmu, E0 subband bottom
# above the interface band edge, N_dep depletion charge, t_ox oxide thickness.
# Internal units: eV, nm, densities in nm^-2 (1 nm^-2 = 1e14 cm^-2).
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros, expit

HB2M = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18      # hbar^2/2m0, eV nm^2
E_EPS0 = sc.e / sc.epsilon_0 * 1e9                  # e/eps0, V nm
KB = sc.k / sc.e                                    # eV/K
TO_UF = sc.e * 1e14 * 1e6                           # e/(V nm^2) -> uF/cm^2
m_t, m_l = 0.19, 0.916
eps_si, eps_ox = 11.7, 3.9
n_s, N_dep, t_ox = 0.05, 0.03, 2.0
mobility = 300.0            # cm^2/Vs, rough
alpha = 0.5                 # 1/eV, rough nonparabolicity
barrier, m_ox = 3.1, 0.5    # eV and tunnelling mass, rough
K = E_EPS0 / eps_si


def dos(valleys, mass):
    return 2 * valleys * mass / (4 * np.pi * HB2M)


# ---------- density of states: formula against counting plane waves ----------
hartree = sc.physical_constants["Hartree energy"][0]
a0 = sc.physical_constants["Bohr radius"][0]
cq_au = 4 * m_t / (2 * np.pi)
unit_uf = sc.e**2 / (hartree * a0**2) * 1e6 / 1e4
cq = cq_au * unit_uf
D = dos(2, m_t)


def count_states(energy, mx, my, box=20000.0):
    """Plane waves per area below energy, one spin, one valley, periodic box."""
    dk = 2 * np.pi / box
    top = int(np.sqrt(energy * mx / HB2M) / dk)
    kx = dk * np.arange(-top, top + 1)
    ky = np.sqrt(np.maximum(energy - HB2M * kx**2 / mx, 0) * my / HB2M)
    return np.sum(2 * np.floor(ky / dk) + 1) / box**2


def slope(offsets, mx, my):
    low, high = 0.02, 0.04
    total = 0.0
    for _spin in range(2):
        for off in offsets:
            total += count_states(high - off, mx, my)
            total -= count_states(low - off, mx, my)
    return total / (high - low)


counted = slope([0.0, 0.0], m_t, m_t) * TO_UF
counted_split = slope([0.0, 0.001], m_t, m_t) * TO_UF
assert abs(counted / cq - 1) < 1e-3
assert abs(counted_split / cq - 1) < 1e-3
m_primed = np.sqrt(m_t * m_l)
assert abs(slope([0.0] * 4, m_t, m_l) / dos(4, m_primed) - 1) < 1e-3
assert 24 < cq < 26

# ---------- Schroedinger-Poisson solver, hard wall at the oxide ----------
h, npts = 0.05, 500
z = h * np.arange(1, npts + 1)
green = np.minimum.outer(z, z)      # potential kernel, zero at the interface
NLEV = 6


def levels(V, mz, number=NLEV):
    t = HB2M / mz / h**2
    return eigh_tridiagonal(V + 2 * t, -t * np.ones(npts - 1),
                            select="i", select_range=(0, number - 1))


def occupy(n, E, Ds, T):
    kT = KB * T

    def excess(mu):
        return np.sum(Ds * kT * np.logaddexp(0, (mu - E) / kT)) - n
    return brentq(excess, E.min() - 1.0, E.min() + 2.0, xtol=1e-13)


def solve(n, T=0.0):
    """Self-consistent layer; at T = 0 only the lowest subband is filled."""
    V = K * (N_dep + n / 2) * z
    Ds = np.r_[np.full(NLEV, D), np.full(NLEV, dos(4, m_primed))]
    for _ in range(500):
        if T == 0:
            e, w = levels(V, m_l, 1)
            rho = n * w[:, 0]**2 / h
            mu = e[0] + n / D
        else:
            e1, w1 = levels(V, m_l)
            e2, w2 = levels(V, m_t)
            E = np.r_[e1, e2]
            mu = occupy(n, E, Ds, T)
            pop = Ds * KB * T * np.logaddexp(0, (mu - E) / (KB * T))
            rho = np.hstack([w1, w2])**2 @ pop / h
        new = K * (N_dep * z + green @ rho * h)
        change = np.max(np.abs(new - V))
        if change < 1e-9:
            break
        V = V + 0.4 * (new - V)
    assert change < 1e-9
    e1, w1 = levels(V, m_l)
    e2, _ = levels(V, m_t)
    prob = w1[:, 0]**2
    kin = e1[0] - prob @ V
    return dict(mu=mu, e1=e1, e2=e2, prob=prob, kin=kin, rho=rho,
                E=np.r_[e1, e2], Ds=Ds, zav=np.sum(rho * z) * h / n)


# solver against Airy levels in a uniform field
field = K * N_dep
roots = -ai_zeros(2)[0]
for mz in (m_l, m_t):
    airy = (HB2M / mz * field**2)**(1 / 3) * roots
    assert np.allclose(levels(field * z, mz, 2)[0], airy, rtol=3e-3)

cold = solve(n_s)
dn = 0.02 * n_s
up, down = solve(n_s + dn), solve(n_s - dn)
fermi = n_s / D
gap_same = cold["e1"][1] - cold["e1"][0]
gap_primed = cold["e2"][0] - cold["e1"][0]
assert 0 < fermi < min(gap_same, gap_primed)


def total_energy(n, s):
    r = s["rho"]
    static = K * (N_dep * np.sum(r * z) * h + 0.5 * r @ green @ r * h**2)
    return n * s["kin"] + n**2 / (2 * D) + static


mu_thermo = (total_energy(n_s + dn, up) - total_energy(n_s - dn, down)) / (2*dn)
assert abs(mu_thermo / cold["mu"] - 1) < 1e-3
c_conf = TO_UF * 2 * dn / (up["e1"][0] - down["e1"][0])
c_inv = TO_UF * 2 * dn / (up["mu"] - down["mu"])
c_ox = TO_UF * eps_ox / (E_EPS0 * t_ox)
c_gate = 1 / (1 / c_ox + 1 / c_inv)
c_gate_no_q = 1 / (1 / c_ox + 1 / c_conf)
d_equiv = eps_ox / E_EPS0 * TO_UF / cq


def filling_margin(n):
    s = solve(n)
    return n / D - (min(s["e1"][1], s["e2"][0]) - s["e1"][0])


n_next = brentq(filling_margin, n_s, 1.0, xtol=1e-4)
at_next = solve(n_next)
next_name = "fourfold" if at_next["e2"][0] < at_next["e1"][1] else "twofold"

# ---------- temperature ----------


def one_subband(T):
    return cq * (1 - np.exp(-n_s / (D * KB * T)))


def thermal_sum(s, T):
    return TO_UF * np.sum(s["Ds"] * expit((s["mu"] - s["E"]) / (KB * T)))


def density_by_quadrature(mu, E, Ds, T):
    total = 0.0
    for level, d in zip(E, Ds):
        top = max(mu, level) + 40 * KB * T
        total += d * quad(lambda x: expit((mu - x) / (KB * T)), level, top,
                          epsabs=1e-13, epsrel=1e-11, limit=200)[0]
    return total


def quadrature_slope(mu, E, Ds, T, step=5e-4):
    return TO_UF * (density_by_quadrature(mu + step, E, Ds, T)
                    - density_by_quadrature(mu - step, E, Ds, T)) / (2 * step)


warm, room = solve(n_s, 77.0), solve(n_s, 300.0)
cq_77, cq_300 = thermal_sum(warm, 77.0), thermal_sum(room, 300.0)
assert abs(quadrature_slope(room["mu"], room["E"], room["Ds"], 300.0)
           / cq_300 - 1) < 1e-3
single_E, single_D = np.array([0.0]), np.array([D])
mu_single = brentq(lambda m: density_by_quadrature(m, single_E, single_D, 300.0)
                   - n_s, -0.3, 0.3)
assert abs(quadrature_slope(mu_single, single_E, single_D, 300.0)
           / one_subband(300.0) - 1) < 1e-3
room_pop = room["Ds"] * KB * 300 * np.logaddexp(
    0, (room["mu"] - room["E"]) / (KB * 300))
lowest_share = room_pop[0] / n_s
c_inv_300 = TO_UF * 2 * dn / (solve(n_s + dn, 300.0)["mu"]
                              - solve(n_s - dn, 300.0)["mu"])

# ---------- exchange at fixed wavefunction ----------
k_f = np.sqrt(np.pi * n_s)
q_grid = np.linspace(1e-3, 2.2 * k_f, 50)
keep = cold["prob"] > 1e-12
p, zz = cold["prob"][keep], z[keep]
p = p / p.sum()
v_grid = []
for q in q_grid:
    direct = p @ np.exp(-q * np.abs(zz[:, None] - zz[None, :])) @ p
    image = (p @ np.exp(-q * zz))**2
    back = eps_ox / np.tanh(q * t_ox)       # oxide closed by a metal gate
    reflect = (eps_si - back) / (eps_si + back)
    v_grid.append(K / (2 * q) * (direct + reflect * image))
v_layer = CubicSpline(q_grid, v_grid)
eps_mean = (eps_si + eps_ox) / 2


def v_sheet(q):
    return E_EPS0 / (2 * eps_mean * q)


def rim_exchange(kf, v):
    return quad(lambda q: -q * np.arccos(q / (2 * kf)) * v(q)
                / (2 * np.pi**2), 0, 2 * kf, epsabs=1e-12)[0]


nodes, weights = np.polynomial.legendre.leggauss(200)
kk, wk = k_f * (nodes + 1) / 2, weights * k_f / 2
theta = (np.arange(800) + 0.5) * 2 * np.pi / 800
qq = np.sqrt(kk[:, None]**2 + k_f**2 - 2 * k_f * kk[:, None] * np.cos(theta))
disc = -np.sum((wk * kk)[:, None] * v_layer(qq)) * (2*np.pi/800) / (4*np.pi**2)
assert abs(disc / rim_exchange(k_f, v_layer) - 1) < 2e-3
sheet_closed = -2 * k_f / np.pi * E_EPS0 / (4 * np.pi * eps_mean)
assert abs(rim_exchange(k_f, v_sheet) / sheet_closed - 1) < 1e-6


def exchange_ratio(v):
    """Density derivative of the exchange shift, in units of 1/D."""
    hi = rim_exchange(np.sqrt(np.pi * (n_s + dn)), v)
    lo = rim_exchange(np.sqrt(np.pi * (n_s - dn)), v)
    return D * (hi - lo) / (2 * dn)


x_layer, x_sheet = exchange_ratio(v_layer), exchange_ratio(v_sheet)

# ---------- nonparabolicity, broadening, tunnelling ----------


def bent_energy(n):
    gamma = cold["kin"] + n / D
    return (np.sqrt(1 + 4 * alpha * gamma) - 1) / (2 * alpha)


bent = np.sqrt(1 + 4 * alpha * (cold["kin"] + fermi))
bent_fd = 2 * dn / (bent_energy(n_s + dn) - bent_energy(n_s - dn)) / D
assert abs(bent_fd / bent - 1) < 1e-4

width = sc.hbar / (m_t * sc.m_e * mobility * 1e-4)      # hbar/tau in eV
smear = 0.5 + np.arctan(2 * fermi / width) / np.pi
smear_quad = quad(lambda x: (width / 2) / np.pi / (x**2 + (width / 2)**2),
                  -np.inf, fermi)[0]
assert abs(smear_quad - smear) < 1e-6

f_ox = E_EPS0 * (n_s + N_dep) / eps_ox                 # V/nm
action = quad(lambda x: np.sqrt(m_ox * max(barrier - cold["e1"][0] - f_ox * x,
                                          0) / HB2M), 0, t_ox)[0]
leak_width = cold["e1"][0] / (2 * np.pi) * np.exp(-2 * action)
leak_current = leak_width * sc.e / sc.hbar * sc.e * n_s * 1e14

# ---------- printed numbers ----------
print(f"in-plane mass, normal mass (m0): {m_t}, {m_l}")
print(f"C_q in atomic units: {cq_au:.5f}")
print(f"atomic unit of capacitance/area: {unit_uf:.2f} uF/cm2")
print(f"C_q formula: {cq:.2f} uF/cm2")
print(f"C_q from counted states: {counted:.2f} uF/cm2")
print(f"same, valleys split by 1 meV: {counted_split:.2f} uF/cm2")
print(f"density of states D: {D * 1e14:.3e} 1/(eV cm2)")
print(f"oxide thickness equivalent to C_q: {d_equiv:.3f} nm")
print(f"relative permittivity Si, SiO2: {eps_si}, {eps_ox}")
print(f"electron density: {n_s * 1e14:.1e} 1/cm2")
print(f"depletion charge density: {N_dep * 1e14:.1e} 1/cm2")
print(f"oxide thickness: {t_ox:.1f} nm")
print(f"Fermi energy above subband: {fermi * 1e3:.1f} meV")
print(f"E0 above interface band edge: {cold['e1'][0] * 1e3:.1f} meV")
print(f"gap to second twofold subband: {gap_same * 1e3:.1f} meV")
print(f"gap to first fourfold subband: {gap_primed * 1e3:.1f} meV")
print(f"next subband fills at: {n_next * 1e14:.2e} 1/cm2")
print(f"ladder of that next subband: {next_name}")
print(f"mean electron depth, T=0: {cold['zav']:.2f} nm")
print(f"Fermi level from band edge: {cold['mu'] * 1e3:.2f} meV")
print(f"same from total energy: {mu_thermo * 1e3:.2f} meV")
print(f"confinement capacitance: {c_conf:.2f} uF/cm2")
print(f"inversion capacitance, T=0: {c_inv:.2f} uF/cm2")
print(f"oxide capacitance: {c_ox:.3f} uF/cm2")
print(f"gate capacitance, T=0: {c_gate:.3f} uF/cm2")
print(f"gate capacitance without C_q term: {c_gate_no_q:.3f} uF/cm2")
print(f"C_q one subband, 77 K: {one_subband(77.0):.2f} uF/cm2")
print(f"C_q all subbands, 77 K: {cq_77:.2f} uF/cm2")
print(f"C_q one subband, 300 K: {one_subband(300.0):.2f} uF/cm2")
print(f"C_q all subbands, 300 K: {cq_300:.2f} uF/cm2")
print(f"share in lowest subband, 300 K: {lowest_share * 100:.1f} %")
print(f"inversion capacitance, 300 K: {c_inv_300:.2f} uF/cm2")
print(f"Fermi wavevector: {k_f:.3f} 1/nm")
print(f"exchange term / (1/C_q), thin sheet no gate: {x_sheet:.3f}")
print(f"exchange term / (1/C_q), real layer + gate: {x_layer:.3f}")
print(f"C_q with layer exchange, T=0, mu from Hartree subband bottom: {cq / (1 + x_layer):.2f} uF/cm2")
print(f"nonparabolicity parameter: {alpha} 1/eV")
print(f"normal kinetic energy: {cold['kin'] * 1e3:.1f} meV")
print(f"nonparabolic factor on C_q: {bent:.3f}")
print(f"mobility: {mobility:.0f} cm2/Vs")
print(f"level width hbar/tau: {width * 1e3:.1f} meV")
print(f"broadening factor on C_q: {smear:.3f}")
print(f"oxide field: {f_ox * 10:.2f} MV/cm")
print(f"oxide barrier, tunnelling mass: {barrier} eV, {m_ox} m0")
print(f"tunnelling level width: {leak_width * 1e3:.1e} meV")
print(f"tunnelling current estimate: {leak_current:.1e} A/cm2")
print("finished without a failed check")
```

Output:

```
in-plane mass, normal mass (m0): 0.19, 0.916
C_q in atomic units: 0.12096
atomic unit of capacitance/area: 210.26 uF/cm2
C_q formula: 25.43 uF/cm2
C_q from counted states: 25.43 uF/cm2
same, valleys split by 1 meV: 25.43 uF/cm2
density of states D: 1.587e+14 1/(eV cm2)
oxide thickness equivalent to C_q: 0.136 nm
relative permittivity Si, SiO2: 11.7, 3.9
electron density: 5.0e+12 1/cm2
depletion charge density: 3.0e+12 1/cm2
oxide thickness: 2.0 nm
Fermi energy above subband: 31.5 meV
E0 above interface band edge: 180.9 meV
gap to second twofold subband: 90.9 meV
gap to first fourfold subband: 87.3 meV
next subband fills at: 1.83e+13 1/cm2
ladder of that next subband: twofold
mean electron depth, T=0: 1.28 nm
Fermi level from band edge: 212.43 meV
same from total energy: 212.43 meV
confinement capacitance: 11.71 uF/cm2
inversion capacitance, T=0: 8.02 uF/cm2
oxide capacitance: 1.727 uF/cm2
gate capacitance, T=0: 1.421 uF/cm2
gate capacitance without C_q term: 1.505 uF/cm2
C_q one subband, 77 K: 25.21 uF/cm2
C_q all subbands, 77 K: 25.24 uF/cm2
C_q one subband, 300 K: 17.91 uF/cm2
C_q all subbands, 300 K: 21.86 uF/cm2
share in lowest subband, 300 K: 80.2 %
inversion capacitance, 300 K: 7.17 uF/cm2
Fermi wavevector: 0.396 1/nm
exchange term / (1/C_q), thin sheet no gate: -0.739
exchange term / (1/C_q), real layer + gate: -0.386
C_q with layer exchange, T=0, mu from Hartree subband bottom: 41.41 uF/cm2
nonparabolicity parameter: 0.5 1/eV
normal kinetic energy: 48.1 meV
nonparabolic factor on C_q: 1.077
mobility: 300 cm2/Vs
level width hbar/tau: 20.3 meV
broadening factor on C_q: 0.901
oxide field: 3.71 MV/cm
oxide barrier, tunnelling mass: 3.1 eV, 0.5 m0
tunnelling level width: 2.6e-09 meV
tunnelling current estimate: 3.2e-03 A/cm2
finished without a failed check
```
